# Why an Unrestricted Hartree-Fock Minimiser Has No Unfilled Shell: test program

```python
# Result under test: at a minimum of the Hartree-Fock energy over all Slater
# determinants, every empty level e_v and occupied level e_u of the Fock operator F obey
#     e_v - e_u >= D(u,v) = (1/2) sum V |u(x)v(y)-v(x)u(y)|^2 > 0,
# so no shell is partly filled. The key identity, for w = cos(t) u + sin(t) v, is
#     E(u->w) - E = sin(2t) Re F_uv + sin(t)^2 (F_vv - F_uu - D(u,v)).
# g: one-particle density matrix, W: antisymmetrised repulsion <pq||rs>,
# N: number of electrons, M: number of spin-orbitals. Hartree atomic units.
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh, expm, null_space
from pyscf import gto, scf

rng = np.random.default_rng(7)
EV = physical_constants['Hartree energy in eV'][0]

# ---- Identity tested on explicit three-particle wave functions on six points ----
points = 6
h_lat = rng.normal(size=(points, points)) + 1j * rng.normal(size=(points, points))
h_lat = (h_lat + h_lat.conj().T) / 2
V_lat = rng.uniform(0.2, 2.0, size=(points, points))
V_lat = (V_lat + V_lat.T) / 2
orb = np.linalg.qr(rng.normal(size=(points, 4)) + 1j * rng.normal(size=(points, 4)))[0]


def wavefunction_energy(a, b, c):
    """Expectation value of the three-particle Hamiltonian, from the definition."""
    psi = np.zeros((points,) * 3, complex)
    trio = (a, b, c)
    for perm in itertools.permutations(range(3)):
        sign = np.linalg.det(np.eye(3)[list(perm)])
        psi += sign * np.einsum('x,y,z->xyz', *[trio[k] for k in perm])
    psi /= np.sqrt(6)
    one = 3 * np.einsum('xyz,xw,wyz->', psi.conj(), h_lat, psi)
    pair = V_lat[:, :, None] + V_lat[:, None, :] + V_lat[None, :, :]
    return one.real + np.sum(abs(psi) ** 2 * pair)


g_lat = orb[:, :3] @ orb[:, :3].conj().T
F_lat = h_lat + np.diag(V_lat @ np.diag(g_lat)) - V_lat * g_lat
u, v = orb[:, 2], orb[:, 3]
wedge = np.outer(u, v) - np.outer(v, u)
D_lat = 0.5 * np.sum(V_lat * abs(wedge) ** 2)
F_uv = u.conj() @ F_lat @ v
F_diff = (v.conj() @ F_lat @ v - u.conj() @ F_lat @ u).real
lattice_error = 0.0
for t in (0.2, 0.9, -1.3, np.pi / 2):
    direct = (wavefunction_energy(orb[:, 0], orb[:, 1], np.cos(t) * u + np.sin(t) * v)
              - wavefunction_energy(orb[:, 0], orb[:, 1], u))
    formula = np.sin(2 * t) * F_uv.real + np.sin(t) ** 2 * (F_diff - D_lat)
    lattice_error = max(lattice_error, abs(direct - formula))
assert lattice_error < 1e-11 and D_lat > 0
print(f"lattice identity, largest error: {lattice_error:.1e} (model units)")

# ---- Continuum estimate: Newton's theorem and far radial shells ----
for r, s in ((1.0, 0.5), (1.0, 2.0)):
    mean = quad(lambda m: 0.5 / np.sqrt(r * r + s * s - 2 * r * s * m), -1, 1)[0]
    assert abs(mean - 1 / max(r, s)) < 1e-9 and mean <= 1 / r + 1e-9
R0 = 20.0
shell_energies = []
for k in range(6):
    R = R0 * 2 ** k
    kinetic = quad(lambda r: (np.pi / R) ** 2 / R
                   * np.cos(np.pi * (r - R) / R) ** 2, R, 2 * R)[0]
    inverse_r = quad(lambda r: 2 / R * np.sin(np.pi * (r - R) / R) ** 2 / r, R, 2 * R)[0]
    for charge in (1, 2):
        value = kinetic - charge * inverse_r
        assert value <= np.pi ** 2 / (2 * R * R) - charge / (2 * R) < 0
    shell_energies.append(value)
print(f"shell trial functions: first inner radius {R0:.0f} bohr, net charge {charge}")
print(f"highest of {len(shell_energies)} shell energies: {max(shell_energies):.6f} hartree")

# ---- The ion C+ in an orthonormalised Gaussian basis ----
mol = gto.M(atom='C 0 0 0', basis='cc-pvdz', charge=1, spin=1, verbose=0)
N = mol.nelectron
m = mol.nao_nr()
M = 2 * m
n_virt = M - N
s_val, s_vec = np.linalg.eigh(mol.intor('int1e_ovlp'))
X = s_vec @ np.diag(s_val ** -0.5) @ s_vec.T
S_half = s_vec @ np.diag(s_val ** 0.5) @ s_vec.T
h = np.kron(np.eye(2), X @ (mol.intor('int1e_kin') + mol.intor('int1e_nuc')) @ X)
eri = mol.intor('int2e').reshape((m,) * 4)
eri = np.einsum('abcd,ap,bq,cr,ds->pqrs', eri, X, X, X, X, optimize=True)
V = np.zeros((2, m) * 4)
for a in range(2):
    for b in range(2):
        V[a, :, b, :, a, :, b, :] = eri.transpose(0, 2, 1, 3)
V = V.reshape((M,) * 4)
W_real = V - V.transpose(0, 1, 3, 2)
W_pair = np.ascontiguousarray(W_real.transpose(0, 2, 1, 3)).reshape(M * M, M * M)
W = W_real.astype(complex)
ang = []
for shell in range(mol.nbas):
    l = mol.bas_angular(shell)
    ang += [l] * ((2 * l + 1) * mol.bas_nctr(shell))
ang = np.tile(np.array(ang), 2)


def fock(g):
    flat = g.T.ravel()
    return h + (W_pair @ flat.real + 1j * (W_pair @ flat.imag)).reshape(M, M)


def energy_of(g):
    return 0.5 * np.trace(g @ (h + fock(g))).real


def projector(C):
    return C[:, :N] @ C[:, :N].conj().T


def pair_repulsion(a, b):
    """D(a,b) for orthonormal a and b, from the wedge product and V."""
    wedge_ab = (np.outer(a, b) - np.outer(b, a)).ravel()
    V_matrix = V.reshape(M * M, M * M)
    image = V_matrix @ wedge_ab.real + 1j * (V_matrix @ wedge_ab.imag)
    return 0.5 * np.vdot(wedge_ab, image).real


def rotate(C, x):
    half = n_virt * N
    Z = (x[:half] + 1j * x[half:]).reshape(n_virt, N)
    K = np.zeros((M, M), complex)
    K[N:, :N] = Z
    K[:N, N:] = -Z.conj().T
    return C @ expm(K)


def gradient_and_hessian(C):
    """f, Q with E(x) = E + 2 f.x + x.Q.x + ... for complex orbital rotations x."""
    Co, Cv = C[:, :N], C[:, N:]
    F = fock(projector(C))
    f = (Cv.conj().T @ F @ Co).ravel()
    part = np.tensordot(W, Co, axes=(2, 0))
    A = np.einsum('psij,pa,sb->aibj', np.tensordot(part, Co.conj(), axes=(1, 0)),
                  Cv.conj(), Cv, optimize=True)
    B = np.einsum('pqij,pa,qb->aibj', np.tensordot(part, Co, axes=(2, 0)),
                  Cv.conj(), Cv.conj(), optimize=True)
    A = A + np.einsum('ab,ij->aibj', Cv.conj().T @ F @ Cv, np.eye(N))
    A = A - np.einsum('ab,ji->aibj', np.eye(n_virt), Co.conj().T @ F @ Co)
    A, B = A.reshape(f.size, f.size), B.reshape(f.size, f.size)
    Q = np.block([[A.real + B.real, B.imag - A.imag],
                  [A.imag + B.imag, A.real - B.real]])
    return np.concatenate([f.real, f.imag]), (Q + Q.T) / 2


def minimise(C):
    """Newton descent that leaves saddle points; stops only at a local minimum."""
    E, radius = energy_of(projector(C)), 0.3
    for _ in range(150):
        f, Q = gradient_and_hessian(C)
        lam, vec = eigh(Q)
        size = np.linalg.norm(f)
        if size < 1e-6 and lam[0] > -1e-5:
            return C, E, lam
        comp = vec.T @ f
        step = -comp / np.maximum(abs(lam), 1e-4)
        if size < 1e-5 and lam[0] < -1e-5:
            step[0] = -0.05 if comp[0] > 0 else 0.05
        for _ in range(30):
            length = np.linalg.norm(step)
            trial_step = step * min(1.0, radius / length)
            C_new = rotate(C, vec @ trial_step)
            E_new = energy_of(projector(C_new))
            if E_new <= E + 1e-11:
                break
            radius = np.linalg.norm(trial_step) / 3
        else:
            raise AssertionError('no descent step found')
        C, E, radius = C_new, E_new, min(2 * radius, 0.5)
    raise AssertionError('minimisation did not converge')


uhf = scf.UHF(mol)
uhf.conv_tol = 1e-11
E_uhf = uhf.kernel()
assert uhf.converged
occupied = np.zeros((M, N), complex)
n_up, n_down = mol.nelec
occupied[:m, :n_up] = S_half @ uhf.mo_coeff[0][:, uhf.mo_occ[0] > 0]
occupied[m:, n_up:] = S_half @ uhf.mo_coeff[1][:, uhf.mo_occ[1] > 0]
C_uhf = np.hstack([occupied, null_space(occupied.conj().T)])
assert abs(energy_of(projector(C_uhf)) - E_uhf) < 1e-8
curvature_uhf = eigh(gradient_and_hessian(C_uhf)[1], eigvals_only=True)[0]
print(f"ion: C+, Z = {mol.atom_charge(0)}, N = {N}, spin-orbitals in basis: {M}")
print(f"UHF starting point, energy: {E_uhf:.6f} hartree")
print(f"UHF starting point, lowest curvature: {curvature_uhf:.6f} hartree")

solutions = []
for strength in (0.1, 0.5):
    x = rng.normal(size=2 * n_virt * N)
    C, E, lam = minimise(rotate(C_uhf, strength * x / np.linalg.norm(x)))
    F = fock(projector(C))
    e_occ, U_occ = eigh(C[:, :N].conj().T @ F @ C[:, :N])
    e_emp, U_emp = eigh(C[:, N:].conj().T @ F @ C[:, N:])
    C = np.hstack([C[:, :N] @ U_occ, C[:, N:] @ U_emp])
    slack = np.array([[e_emp[a] - e_occ[i] - pair_repulsion(C[:, i], C[:, N + a])
                       for i in range(N)] for a in range(n_virt)])
    assert slack.min() > -2e-5          # numerical zero of the curvature test
    assert e_emp[0] - e_occ[-1] > 1e-3  # strict gap
    lowest = eigh(F)[1][:, :N]
    assert np.linalg.norm(lowest @ lowest.conj().T - projector(C)) < 1e-4
    print(f"start disturbed by {strength:.1f} rad: minimum at {E:.6f} hartree")
    solutions.append((E, C, lam, e_occ, e_emp, slack))
E_min, C, lam, e_occ, e_emp, slack = min(solutions, key=lambda item: item[0])
assert E_min <= E_uhf + 1e-7

# The Hessian against second differences of the energy, and its diagonal entries
Q = gradient_and_hessian(C)[1]
x = rng.normal(size=len(Q))
x /= np.linalg.norm(x)
d = 2e-3
second = (energy_of(projector(rotate(C, d * x))) + energy_of(projector(rotate(C, -d * x)))
          - 2 * energy_of(projector(C))) / (2 * d * d)
assert abs(second - x @ Q @ x) < 2e-4 * abs(second) + 1e-5
assert np.allclose(np.diag(Q)[:n_virt * N], slack.ravel(), atol=1e-8)

homo, lumo = C[:, N - 1], C[:, N]
gap = e_emp[0] - e_occ[-1]
D_gap = pair_repulsion(homo, lumo)
assert e_occ[-1] < 0 and D_gap > 0
spin_matrix = np.einsum('apbp->ab', projector(C).reshape(2, m, 2, m))
spin_numbers = np.linalg.eigvalsh(spin_matrix)[::-1]


def character(vector):
    return '  '.join(f"{name} {np.sum(abs(vector[ang == l]) ** 2):.4f}"
                     for l, name in enumerate('spd'))


print(f"lowest minimum found, energy: {E_min:.6f} hartree")
print(f"its energy minus the UHF starting energy: {E_min - E_uhf:.6f} hartree")
print(f"lowest curvature there: {lam[0]:.1e} hartree")
print(f"curvatures below 1e-5 hartree in size: {np.sum(abs(lam) < 1e-5)}")
print(f"first curvature above 1e-5 hartree: {lam[lam > 1e-5][0]:.6f} hartree")
print("electrons of either spin along the spin axis: "
      f"{spin_numbers[0]:.4f} and {spin_numbers[1]:.4f}")
populations = [np.trace(projector(C)[np.ix_(ang == l, ang == l)]).real for l in range(3)]
print("electrons in s, p, d functions: " + ', '.join(f"{p:.4f}" for p in populations))
print("occupied levels: " + ', '.join(f"{e:.5f}" for e in e_occ) + " hartree")
print("lowest six empty levels: " + ', '.join(f"{e:.5f}" for e in e_emp[:6]) + " hartree")
print("highest occupied orbital, weights: " + character(homo))
print("lowest empty orbital, weights: " + character(lumo))
print(f"gap: {gap:.6f} hartree = {gap * EV:.3f} eV")
print(f"bound D for this pair: {D_gap:.6f} hartree = {D_gap * EV:.3f} eV")
print(f"gap minus D: {gap - D_gap:.6f} hartree")
print(f"smallest (gap minus D) over all {slack.size} pairs: {slack.min():.6f} hartree")

# Rotation of the highest occupied into a higher empty orbital, where the cost is visible
partner = int(np.argmax(slack[:6, N - 1]))
target = C[:, N + partner]
print(f"path: highest occupied orbital into empty level number {partner + 1}")
print(f"level difference on the path: {e_emp[partner] - e_occ[-1]:.6f} hartree")
print(f"D on the path: {pair_repulsion(homo, target):.6f} hartree")
for degrees in (30, 60, 90):
    t = np.radians(degrees)
    w = np.cos(t) * homo + np.sin(t) * target
    g_new = projector(C) - np.outer(homo, homo.conj()) + np.outer(w, w.conj())
    change = energy_of(g_new) - energy_of(projector(C))
    formula = np.sin(t) ** 2 * slack[partner, N - 1]
    assert abs(change - formula) < 5e-6
    print(f"angle {degrees} deg: energy change {change:.6f}, formula {formula:.6f} hartree")

# ---- Contrast: one electron spread evenly over the six 2p spin-orbitals ----
s_idx, p_idx = np.where(ang == 0)[0], np.where(ang == 1)[0]
g = np.zeros((M, M), complex)
for cycle in range(300):
    F = fock(g)
    core, shell = np.zeros((M, 4), complex), np.zeros((M, 6), complex)
    core[s_idx] = eigh(F[np.ix_(s_idx, s_idx)])[1][:, :4]
    shell[p_idx] = eigh(F[np.ix_(p_idx, p_idx)])[1][:, :6]
    g_new = core @ core.conj().T + shell @ shell.conj().T / 6
    change = np.linalg.norm(g_new - g)
    g = g_new if change < 1e-10 else 0.4 * g + 0.6 * g_new
    if change < 1e-10:
        break
assert change < 1e-10
E_frac = energy_of(g)
F = fock(g)
shell_levels = np.linalg.eigvalsh(shell.conj().T @ F @ shell)
assert np.ptp(shell_levels) < 1e-7
S_sum = sum(pair_repulsion(shell[:, 0], shell[:, k]) for k in range(1, 6))
g_single = core @ core.conj().T + np.outer(shell[:, 0], shell[:, 0].conj())
gain = energy_of(g_single) - E_frac
assert abs(gain + S_sum / 12) < 1e-7 and gain < 0 and E_min < E_frac
print(f"evenly filled 2p shell, energy: {E_frac:.6f} hartree")
print(f"its sixfold 2p level: {shell_levels.mean():.6f} hartree, occupation {1 / 6:.4f} each")
print(f"spread of that level: {np.ptp(shell_levels):.1e} hartree")
print(f"sum S of D over the other five spin-orbitals: {S_sum:.6f} hartree")
print(f"energy change on filling one 2p spin-orbital: {gain:.6f} hartree")
print(f"minus S/12: {-S_sum / 12:.6f} hartree")
print(f"minimum minus evenly filled energy: {E_min - E_frac:.6f} hartree")
print("done: every assertion held")
```

Running it gives:

```
lattice identity, largest error: 1.1e-15 (model units)
shell trial functions: first inner radius 20 bohr, net charge 2
highest of 6 shell energies: -0.002103 hartree
ion: C+, Z = 6, N = 5, spin-orbitals in basis: 28
UHF starting point, energy: -37.289528 hartree
UHF starting point, lowest curvature: -0.005446 hartree
start disturbed by 0.1 rad: minimum at -37.290894 hartree
start disturbed by 0.5 rad: minimum at -37.290894 hartree
lowest minimum found, energy: -37.290894 hartree
its energy minus the UHF starting energy: -0.001367 hartree
lowest curvature there: -1.6e-09 hartree
curvatures below 1e-5 hartree in size: 5
first curvature above 1e-5 hartree: 0.005326 hartree
electrons of either spin along the spin axis: 2.5000 and 2.5000
electrons in s, p, d functions: 3.9965, 1.0000, 0.0035
occupied levels: -11.91000, -11.91000, -1.15804, -1.15804, -0.91568 hartree
lowest six empty levels: -0.35215, -0.35215, -0.33695, -0.33695, -0.29832, 0.24021 hartree
highest occupied orbital, weights: s 0.0000  p 1.0000  d 0.0000
lowest empty orbital, weights: s 0.0000  p 1.0000  d 0.0000
gap: 0.563531 hartree = 15.334 eV
bound D for this pair: 0.521666 hartree = 14.195 eV
gap minus D: 0.041864 hartree
smallest (gap minus D) over all 115 pairs: 0.041864 hartree
path: highest occupied orbital into empty level number 6
level difference on the path: 1.155888 hartree
D on the path: 0.358522 hartree
angle 30 deg: energy change 0.199342, formula 0.199342 hartree
angle 60 deg: energy change 0.598025, formula 0.598025 hartree
angle 90 deg: energy change 0.797367, formula 0.797367 hartree
evenly filled 2p shell, energy: -37.053844 hartree
its sixfold 2p level: -0.452763 hartree, occupation 0.1667 each
spread of that level: 8.3e-16 hartree
sum S of D over the other five spin-orbitals: 2.587020 hartree
energy change on filling one 2p spin-orbital: -0.215585 hartree
minus S/12: -0.215585 hartree
minimum minus evenly filled energy: -0.237050 hartree
done: every assertion held
```
